# Lattice Pinning of a Diffuse Crystal–Melt Interface: a numerical check

```python
# RESULT UNDER TEST
# Layers with order parameter phi_n (wells at -1 and +1), energy per area
#   E = sum (K/2a)(phi_{n+1}-phi_n)^2 + a W (1-phi_n^2)^2.
# a: layer spacing, ell = sqrt(K/2W): half-width of tanh(z/ell), h = a/ell,
# eps = arcsinh(h), sigma = 4K/(3 ell): continuum interface energy.
# Claim: the barrier between the layer-centred and the between-layer interface is
#   barrier = (K/a) 10 Lam h^-2 exp(-pi^2/h) as h -> 0,
# where Lam is a pure number taken from the late terms of a recurrence.
# Using eps in place of h leaves a relative error of second order.
# In the code, energies per area are in units of K/a unless a unit is named.
import math
import numpy as np
from mpmath import mp, mpf
from scipy import constants
from scipy.integrate import quad

mp.dps = 125


def half_chain(h, on_layer):
    """Stationary antisymmetric interface by Newton steps on half the chain."""
    h = mpf(h)
    eps = mp.asinh(h)
    digits = float(mp.pi**2 / eps) / 2.3026 + 20
    count = int(digits * 2.3026 / (4 * float(eps))) + 6
    shift = mpf(1) if on_layer else mpf(1) / 2
    phi = [mp.tanh(eps * (i + shift)) for i in range(count)]
    h2 = h * h
    converged = False
    for _ in range(25):
        diag, rhs = [], []
        for i, p in enumerate(phi):
            left = phi[i - 1] if i else (mpf(0) if on_layer else -p)
            right = phi[i + 1] if i + 1 < count else mpf(1)
            r = 2 * p - left - right - 2 * h2 * p * (1 - p * p)
            d = 2 - 2 * h2 + 6 * h2 * p * p
            if i == 0 and not on_layer:
                d += 1
            if i:
                d -= 1 / diag[-1]
                r += rhs[-1] / diag[-1]
            diag.append(d)
            rhs.append(r)
        step = mpf(0)
        largest = mpf(0)
        for i in range(count - 1, -1, -1):
            step = (rhs[i] + step) / diag[i]
            phi[i] -= step
            largest = max(largest, abs(step))
        if largest < mpf(10) ** (-65):
            converged = True
            break
    assert converged
    half = sum(h2 / 2 * (1 - p * p) ** 2 for p in phi)
    half += sum((phi[i + 1] - phi[i]) ** 2 for i in range(count - 1)) / 2
    half += (1 - phi[-1]) ** 2 / 2
    if on_layer:
        energy = h2 / 2 + 2 * (half + phi[0] ** 2 / 2)
    else:
        energy = 2 * half + 2 * phi[0] ** 2
    return energy, phi


def lattice_barrier(h):
    top, _ = half_chain(h, True)
    bottom, profile = half_chain(h, False)
    return top - bottom, bottom, profile


# Late terms of the inner series give the constant Lam.
terms = 81
b = [mpf(1)]
square = [mpf(1)]
for k in range(1, terms):
    b.append(mpf(0))
    partial = sum(b[i] * b[k - i] for i in range(k + 1))
    cube = b[0] * partial + sum(b[i] * square[k - i] for i in range(1, k + 1))
    linear = sum(2 * math.comb(2 * k + 2, 2 * j) * b[k + 1 - j]
                 for j in range(2, k + 2))
    b[k] = (2 * cube - linear) / (2 * (2 * k - 1) * (k + 2))
    square.append(sum(b[i] * b[k - i] for i in range(k + 1)))
late = [(-1) ** k * b[k] * (2 * mp.pi) ** (2 * k + 4) / mp.factorial(2 * k + 3)
        for k in range(terms)]


def extrapolated(start, order):
    return sum((-1) ** (order + j) * mpf(start + j) ** order * late[start + j]
               / (mp.factorial(j) * mp.factorial(order - j))
               for j in range(order + 1))


Lam = extrapolated(60, 14)
assert abs(Lam / extrapolated(50, 10) - 1) < 1e-7


def barrier_law(x):
    x = mpf(x)
    return 10 * Lam / x**2 * mp.exp(-mp.pi**2 / x)


# Asymptotic law against directly computed barriers.
small_h = [0.05, 0.075, 0.1]
ratios, squares = [], []
for h in small_h:
    value, bottom_energy, profile = lattice_barrier(h)
    e = mp.asinh(mpf(h))
    ratios.append(value / barrier_law(e))
    squares.append(e * e)
limit = mpf(0)
for i in range(3):
    weight = mpf(1)
    for j in range(3):
        if j != i:
            weight *= squares[j] / (squares[j] - squares[i])
    limit += weight * ratios[i]
assert abs(limit - 1) < 1e-3
error_order = float(2 * mp.log((ratios[2] - 1) / (ratios[0] - 1))
                    / mp.log(squares[2] / squares[0]))
assert 1.5 < error_order < 2.5

# Tail decay and interface energy, from the last chain (h = 0.1).
mid = len(profile) // 2
decay = (1 - profile[mid + 1]) / (1 - profile[mid])
assert abs(decay / mp.exp(-2 * mp.asinh(mpf(0.1))) - 1) < 1e-12
sigma_shift = float(bottom_energy / (4 * mpf(0.1) / 3) - 1)
assert abs(sigma_shift / (-0.1**2 / 30) - 1) < 0.05
continuum = quad(lambda x: 0.5 * (0.5 / np.cosh(0.5 * x) ** 2) ** 2
                 + 0.125 * (1 - np.tanh(0.5 * x) ** 2) ** 2, -60, 60,
                 points=[0], limit=200)[0]
assert abs(continuum - 4 * 0.5 / 3) < 1e-8


# Rigid continuum profile placed on the layers.
def rigid_energy(h, centre):
    x = np.arange(-120, 121) - centre
    phi = np.tanh(h * x)
    return (0.5 * np.sum(np.diff(phi) ** 2)
            + 0.5 * h * h * np.sum((1 - phi**2) ** 2))


def rigid_law(h):
    q = 2 * math.pi / h
    return (h * math.pi * q / math.sinh(math.pi * q / 2)
            * ((q * q + 4) / 3 - q * q / math.pi**2))


for h in (0.5, 0.7):
    direct = rigid_energy(h, 0.0) - rigid_energy(h, 0.5)
    assert abs(direct / rigid_law(h) - 1) < 1e-5
true_coefficient = float(7.5 * Lam)
rigid_coefficient = 4 * math.pi**4 - 12 * math.pi**2
h_test = 0.02
scaled = (rigid_law(h_test) / (4 * h_test / 3) * h_test**3
          * math.exp(math.pi**2 / h_test))
assert abs(scaled / rigid_coefficient - 1) < 1e-3


# Full chain: stability, and coupling to the second layer.
def full_chain(h, on_layer, second=0.0):
    eps = math.asinh(h)
    reach = int(18 / eps) + 4
    x = np.arange(-reach, reach + 1.0) if on_layer else np.arange(-reach, reach) + 0.5
    phi = np.tanh(eps * x)
    phi[:2], phi[-2:] = -1, 1
    unit = np.eye(len(x))
    d1 = unit[1:] - unit[:-1]
    d2 = unit[2:] - unit[:-2]
    stiff = (1 - second) * d1.T @ d1 + second / 4 * d2.T @ d2
    free = slice(2, -2)
    for _ in range(15):
        force = stiff @ phi - 2 * h * h * phi * (1 - phi**2)
        hess = stiff + np.diag(-2 * h * h + 6 * h * h * phi**2)
        phi[free] -= np.linalg.solve(hess[free, free], force[free])
    assert np.max(np.abs(force[free])) < 1e-11
    energy = (0.5 * (1 - second) * np.sum((d1 @ phi) ** 2)
              + second / 8 * np.sum((d2 @ phi) ** 2)
              + 0.5 * h * h * np.sum((1 - phi**2) ** 2))
    unstable = int(np.sum(np.linalg.eigvalsh(hess[free, free]) < 0))
    return energy, unstable


for h in (0.5, 1.0):
    assert full_chain(h, True)[1] == 1
    assert full_chain(h, False)[1] == 0


# Driven path: hold one layer at a value, find the bulk drive that balances it.
def driven_path(h, end_value):
    eps = math.asinh(h)
    reach = int(18 / eps) + 3
    x = np.arange(-reach, reach + 1.0)
    size = len(x)
    others = np.arange(size) != reach
    drives, amounts = [], []
    for held in np.linspace(0, end_value, 41):
        phi = np.tanh(eps * x + math.atanh(held))
        phi[reach] = held
        drive = 0.0
        for _ in range(12):
            ext = np.concatenate(([-1.0], phi, [1.0]))
            slope = 0.75 * (1 - phi**2)
            force = (2 * phi - ext[:-2] - ext[2:]
                     - 2 * h * h * phi * (1 - phi**2) - drive * slope)
            hess = (np.diag(2 - 2 * h * h + 6 * h * h * phi**2 + 1.5 * drive * phi)
                    - np.eye(size, k=1) - np.eye(size, k=-1))
            hess[:, reach] = -slope
            step = np.linalg.solve(hess, force)
            phi[others] -= step[others]
            drive -= step[reach]
        assert np.max(np.abs(force)) < 1e-12
        drives.append(drive)
        amounts.append(np.sum((3 * phi - phi**3) / 4))
    drives, amounts = np.array(drives), np.array(amounts)
    assert np.all(drives[1:-1] < 0)
    work = -np.sum(0.5 * (drives[1:] + drives[:-1]) * np.diff(amounts))
    return np.max(-drives), work


# Worked example: rough typical values in the regime of nickel.
spacing = 2.0          # angstrom
sigma = 0.02           # eV/angstrom^2
ell_main = 4.0         # angstrom
melting = 1700.0       # K
latent_atom = 0.18     # eV per atom
volume_atom = 11.0     # angstrom^3
latent = latent_atom / volume_atom
kT = constants.k / constants.e * melting
to_SI = constants.e / constants.angstrom**2

rows = []
for ell in (2.0, 3.0, 4.0, 5.0, 6.0):
    h = spacing / ell
    value, bottom_energy, profile = lattice_barrier(h)
    value = float(value)
    threshold, work = driven_path(h, float(profile[0]))
    assert abs(work / value - 1) < 0.01
    K = 0.75 * sigma * ell
    area_barrier = value * K / spacing
    drive = threshold * K / spacing**2
    rows.append((ell, area_barrier, float(barrier_law(math.asinh(h))) / value,
                 float(barrier_law(h)) / value, rigid_law(h) / value,
                 drive, drive * melting / latent, threshold / (math.pi * value)))
    if ell == ell_main:
        main = rows[-1]
        main_value = value
        main_energy_ratio = float(bottom_energy) / (4 * h / 3)
assert abs(main[7] - 1) < 0.005
h_main = spacing / ell_main
dense = full_chain(h_main, True)[0] - full_chain(h_main, False)[0]
assert abs(dense / main_value - 1) < 1e-6

# Neglected effects, for the same numbers.
second = 0.2
coupled = full_chain(h_main, True, second)[0] - full_chain(h_main, False, second)[0]


def barrier_at(ell):
    return float(lattice_barrier(spacing / ell)[0]) * 0.75 * sigma * ell / spacing


narrower = barrier_at(0.9 * ell_main) / main[1]
wider = barrier_at(1.1 * ell_main) / main[1]
shortest_wave = 4 * ell_main


def wandering(side):
    top = side / shortest_wave
    m = np.arange(-int(top) - 1, int(top) + 2)
    r2 = (m[:, None] ** 2 + m[None, :] ** 2).astype(float)
    keep = (r2 > 0) & (r2 <= top**2)
    return kT / sigma * np.sum(1 / r2[keep]) / (4 * math.pi**2)


def damping(variance):
    return math.exp(-2 * math.pi**2 * variance / spacing**2)


z = np.linspace(-12, 12, 4001)
gauss = np.exp(-z * z / 2) / math.sqrt(2 * math.pi)
average = np.sum(gauss * np.cos(2 * math.pi * z / spacing)) * (z[1] - z[0])
assert abs(average / damping(1.0) - 1) < 1e-6
side = 1000.0
variance = wandering(side)
power = -math.log(damping(wandering(2 * side)) / damping(variance)) / math.log(2)
assert abs(power / (math.pi * kT / (sigma * spacing**2)) - 1) < 0.02
roughening = 2 * sigma * spacing**2 / math.pi / (constants.k / constants.e)

print(f"late-term constant Lam = {float(Lam):.6f}")
print("late-term sequence k=0,1,2,3,10,40:",
      " ".join(f"{float(late[k]):.3f}" for k in (0, 1, 2, 3, 10, 40)))
print(f"coefficient 15 Lam/2 = {true_coefficient:.3f}")
print(f"rigid-profile coefficient = {rigid_coefficient:.3f}")
print(f"true/rigid coefficient = {true_coefficient / rigid_coefficient:.4f}")
for h, r in zip(small_h, ratios):
    print(f"h = {h}: computed barrier / law with eps = {float(r):.7f}")
print(f"same ratio extrapolated to h=0: {float(limit):.8f}")
print(f"observed order of the error in eps: {error_order:.3f}")
print(f"relative shift of interface energy at h=0.1: {sigma_shift:.4e}")
print("unstable modes: layer-centred", full_chain(h_main, True)[1],
      " between layers", full_chain(h_main, False)[1])
print("EXAMPLE (rough values, regime of nickel)")
print(f"layer spacing = {spacing} angstrom, ell = {ell_main} angstrom")
print(f"interface energy sigma = {sigma} eV/angstrom^2")
print(f"melting temperature = {melting:.0f} K, kT = {kT:.4f} eV")
print(f"latent heat = {latent_atom} eV/atom, volume = {volume_atom} angstrom^3")
print(f"latent heat per volume = {latent:.5f} eV/angstrom^3")
print(f"h = {h_main:.3f}, eps = {math.asinh(h_main):.5f}")
print(f"10-90 width = {2 * math.atanh(0.8) * ell_main:.2f} angstrom")
print(f"K = {0.75 * sigma * ell_main:.4f} eV/angstrom")
print(f"W = {0.375 * sigma / ell_main:.6f} eV/angstrom^3")
print(f"layer-model energy / continuum sigma = {main_energy_ratio:.5f}")
print(f"barrier = {main[1]:.4e} eV/angstrom^2 = {main[1] * to_SI:.3e} J/m^2")
print(f"barrier / sigma = {main[1] / sigma:.4e}")
print(f"threshold drive = {main[5]:.4e} eV/angstrom^3")
print(f"threshold undercooling = {main[6]:.4f} K")
print("TABLE 1: ell (angstrom), barrier (eV/angstrom^2), undercooling (K)")
for r in rows:
    print(f"{r[0]:.0f}  {r[1]:.4e}  {r[6]:.4e}")
print("TABLE 2: ell (angstrom), then ratios to computed barrier:")
print("law with eps, law with h, rigid; last: threshold/(pi barrier/a)")
for r in rows:
    print(f"{r[0]:.0f}  {r[2]:.4f}  {r[3]:.4f}  {r[4]:.4f}  {r[7]:.5f}")
print("NEGLECTED EFFECTS at ell = 4 angstrom")
print(f"barrier factor, {second:.0%} of K from second layer: {coupled / main_value:.4f}")
print(f"barrier factor, ell 10% smaller: {narrower:.3f}; larger: {wider:.4f}")
print(f"side of patch with barrier = kT: {math.sqrt(kT / main[1]):.1f} angstrom")
print(f"interface side = {side:.0f}, shortest wave = {shortest_wave:.0f} angstrom")
print(f"rms thermal wandering = {math.sqrt(variance):.3f} angstrom")
print(f"thermal damping of the barrier = {damping(variance):.3e}")
print(f"damping falls as side^-p, p = {power:.3f} (pinning lost if p > 2)")
print(f"weak-pinning roughening temperature = {roughening:.1f} K")
print("every check passed")
```

Output:

```
late-term constant Lam = 253.513895
late-term sequence k=0,1,2,3,10,40: 259.758 170.914 174.040 187.137 239.556 252.528
coefficient 15 Lam/2 = 1901.354
rigid-profile coefficient = 271.201
true/rigid coefficient = 7.0109
h = 0.05: computed barrier / law with eps = 1.0000611
h = 0.075: computed barrier / law with eps = 1.0001377
h = 0.1: computed barrier / law with eps = 1.0002452
same ratio extrapolated to h=0: 1.00000000
observed order of the error in eps: 2.008
relative shift of interface energy at h=0.1: -3.3377e-04
unstable modes: layer-centred 1  between layers 0
EXAMPLE (rough values, regime of nickel)
layer spacing = 2.0 angstrom, ell = 4.0 angstrom
interface energy sigma = 0.02 eV/angstrom^2
melting temperature = 1700 K, kT = 0.1465 eV
latent heat = 0.18 eV/atom, volume = 11.0 angstrom^3
latent heat per volume = 0.01636 eV/angstrom^3
h = 0.500, eps = 0.48121
10-90 width = 8.79 angstrom
K = 0.0600 eV/angstrom
W = 0.001875 eV/angstrom^3
layer-model energy / continuum sigma = 0.99135
barrier = 4.0919e-07 eV/angstrom^2 = 6.556e-06 J/m^2
barrier / sigma = 2.0460e-05
threshold drive = 6.4245e-07 eV/angstrom^3
threshold undercooling = 0.0667 K
TABLE 1: ell (angstrom), barrier (eV/angstrom^2), undercooling (K)
2  6.7189e-04  1.0990e+02
3  2.0541e-05  3.3522e+00
4  4.0919e-07  6.6744e-02
5  6.4276e-09  1.0487e-03
6  8.6730e-11  1.4152e-05
TABLE 2: ell (angstrom), then ratios to computed barrier:
law with eps, law with h, rigid; last: threshold/(pi barrier/a)
2  0.9983  2.9274  0.4783  1.00228
3  0.9887  2.3241  0.3530  1.00001
4  0.9935  1.9890  0.2940  0.99953
5  0.9959  1.7786  0.2596  0.99984
6  0.9972  1.6381  0.2374  0.99993
NEGLECTED EFFECTS at ell = 4 angstrom
barrier factor, 20% of K from second layer: 1.8980
barrier factor, ell 10% smaller: 4.962; larger: 0.1942
side of patch with barrier = kT: 598.3 angstrom
interface side = 1000, shortest wave = 16 angstrom
rms thermal wandering = 2.302 angstrom
thermal damping of the barrier = 4.363e-12
damping falls as side^-p, p = 5.749 (pinning lost if p > 2)
weak-pinning roughening temperature = 591.0 K
every check passed
```
